# How Many Fast Neutrals Does an Ion Make in a Collisional Sheath?

**Question.** A positive ion leaves a plasma and is pulled through a sheath to a wall. On the way it meets gas atoms of its own kind and exchanges charge with them. How many energetic neutral atoms result, how much energy do they carry, and how do the answers change with pressure, voltage and current? Charge exchange is taken to dominate, with a constant mean free path.

## What is being counted

In a charge-exchange collision a fast ion takes an electron from a slow atom. The ion becomes a fast neutral and the atom becomes a slow ion, which the field then accelerates. The original nucleus therefore makes one fast neutral, namely itself, and drops out unless it is ionized again. The useful quantity is the number of fast neutrals per positive charge, as the charge is handed from atom to atom towards the wall. "Per ion" has that meaning here.

Let the sheath edge be at \(x=0\) and the wall at \(x=s\). The sheath is steady and one-dimensional, the gas is at rest, and each flight of the charge starts from rest. With gas density \(n_g\) and cross section \(\sigma\), the mean free path is \(\lambda=1/(n_g\sigma)\). The algebra uses atomic units, so \(e=1\) and \(\varepsilon_0=1/4\pi\). \(E\) is the magnitude of the field, \(\phi(x)\) the potential drop from the edge, and \(V=\phi(s)\).

The chance of an exchange in a path element \(dx\) is \(dx/\lambda\), whatever the speed. The charge moves only forward, so it covers each element once, and the mean number of exchanges is

\[
N=\int_0^s\frac{dx}{\lambda}=\frac{s}{\lambda}.
\]

Exchanges in separate elements are independent, so the number \(k\) for one charge follows the Poisson law

\[
P(k)=e^{-N}\frac{N^k}{k!}.
\]

Its variance is \(N\), and a fraction \(e^{-N}\) of the charges crosses without any exchange. The shape of the field does not enter. It does enter the width \(s\) and the energies.

## How wide the sheath is

In a thick sheath most ions have forgotten where they entered, and their mean speed is set by the local field. In a nearly uniform field \(E\), an ion of mass \(M\) starting from rest covers a length \(l\) in the time \(t=(2Ml/E)^{1/2}\). Flight lengths have the distribution \(e^{-l/\lambda}dl/\lambda\), so the mean flight time is

\[
\bar t=\sqrt{\frac{2M}{E}}\int_0^\infty \sqrt l\,e^{-l/\lambda}\frac{dl}{\lambda}
=\sqrt{\frac{2M\lambda}{E}}\,\frac{\sqrt\pi}{2}
=\sqrt{\frac{\pi M\lambda}{2E}} .
\]

The drift speed is the mean length over the mean time:

\[
u=\frac{\lambda}{\bar t}=\sqrt{\frac{2\lambda E}{\pi M}} .
\]

For ion current density \(J\) the ion density is \(J/u\). Neglecting electrons in the sheath, Poisson's equation reads

\[
\frac{dE}{dx}=\frac{4\pi J}{u}=K E^{-1/2},\qquad
K=4\pi J\sqrt{\frac{\pi M}{2\lambda}} .
\]

The field at the edge is small compared with that at the wall, so \(E(0)=0\). Separating the variables gives \(\tfrac23E^{3/2}=Kx\), and a second integration gives the potential:

\[
E=\left(\tfrac32Kx\right)^{2/3},\qquad
\phi=\tfrac35\left(\tfrac32K\right)^{2/3}x^{5/3}
=V\left(\frac xs\right)^{5/3}.
\]

The field at the wall is thus \(5V/(3s)\). Setting \(x=s\) and raising the potential to the power \(3/2\) gives \(K=\tfrac23(\tfrac53)^{3/2}V^{3/2}/s^{5/2}\). With the definition of \(K\),

\[
J=\frac{1}{4\pi}\,\frac23\left(\frac53\right)^{3/2}
\sqrt{\frac{2\lambda}{\pi M}}\;\frac{V^{3/2}}{s^{5/2}} .
\]

Solving for \(s^{5/2}\) and dividing by \(\lambda^{5/2}\) gives the estimate in terms of the operating conditions:

\[
N=\left[\frac{1}{4\pi}\,\frac23\left(\frac53\right)^{3/2}
\sqrt{\frac{2}{\pi M}}\;\frac{V^{3/2}}{J\lambda^2}\right]^{2/5}.
\]

Hence \(N\propto V^{3/5}J^{-2/5}M^{-1/5}\lambda^{-4/5}\), each dependence being taken with the other quantities fixed. Since \(\lambda\propto T/(p\sigma)\) at gas pressure \(p\) and temperature \(T\), the count grows as \(p^{4/5}\) at fixed \(V\), \(J\) and \(T\). It grows more slowly than \(p\) because slower ions make a denser space charge, and the sheath shrinks as \(s\propto p^{-1/5}\).

## The thin limit

If \(\lambda\) is much longer than the sheath, ions fall freely with speed \((2\phi/M)^{1/2}\), and

\[
\phi''=4\pi J\sqrt{\frac M2}\,\phi^{-1/2}.
\]

Multiplying by \(\phi'\) and integrating from the edge, where \(\phi=\phi'=0\), gives \(\tfrac12\phi'^2=8\pi J(M/2)^{1/2}\phi^{1/2}\). Taking the root and integrating again gives \(\tfrac43\phi^{3/4}=(16\pi J)^{1/2}(M/2)^{1/4}x\). The square of this at the wall is Child's law for the collisionless width \(s_C\):

\[
J=\frac{1}{9\pi}\sqrt{\frac2M}\,\frac{V^{3/2}}{s_C^2}.
\]

In this limit \(N\approx N_C=s_C/\lambda\), which is proportional to \(p\) because \(s_C\) does not depend on pressure. Here \(N\) is small and is mainly the chance that a charge makes one neutral.

Equating the two expressions for \(J\) at the same \(J\) and \(V\) eliminates the mass:

\[
s^{5/2}=\frac{3}{2\sqrt\pi}\left(\frac53\right)^{3/2}s_C^2\,\lambda^{1/2}
=1.82\,s_C^2\,\lambda^{1/2},
\qquad N=1.27\,N_C^{4/5}.
\]

So the collisionless width and the mean free path together give the thick-sheath count.

## An argon sheath

Take a dc-biased wall in argon at 100 mTorr and 300 K, with 300 V across the sheath, an ion current density of 0.10 mA/cm² and a charge-exchange cross section of 50 Å². These are rough typical values. The gas density is \(3.22\times10^{15}\) cm⁻³, so

\[
\lambda=\frac{1}{(3.22\times10^{15})(50\times10^{-16})}\ \text{cm}=0.621\ \text{mm}.
\]

In SI units Child's law reads \(s_C^2=\tfrac49\varepsilon_0(2e/M)^{1/2}V^{3/2}/J\). For an ion mass of 39.95 u it gives \(s_C=6.70\) mm, hence \(N_C=6.70/0.621=10.8\). The thick-sheath result is

\[
N=1.27\times10.8^{4/5}\approx8.5,\qquad s=N\lambda=5.29\ \text{mm}\;(5.3\times10^7\ \text{Å}).
\]

Each charge makes about eight or nine fast neutrals, with a standard deviation of \(\sqrt{8.52}=2.9\). Only \(2\times10^{-4}\) of the charges arrive without an exchange. The wall area sees neutrals produced in front of it at the rate \(NJ/e=5.3\times10^{15}\) cm⁻² s⁻¹.

The counting was tested by following 10,000 charges in time through the field \(E\propto x^{2/3}\), with exchange probability set by the distance moved in each step. The mean count was 8.44 and the variance 8.38, against 8.52 for both. The standard error of the mean is 0.03. Each exchange is placed at the end of its time step, which lengthens the flights. The step is \(0.002\,s(M/V)^{1/2}\) and a typical speed at exchange is \(0.4\,(V/M)^{1/2}\), so about half of \(0.0008\,s\) is skipped per exchange. This lowers the count by about \(8.5^2\times0.0004=0.03\); the rest of the difference is about two standard errors. In a second run with \(N=2.5\), the fraction without exchange was 0.0819, against \(e^{-2.5}=0.0821\).

## How many are energetic

A neutral carries the energy its ion gained since the previous exchange. Consider an exchange at \(x\), and let \(\varepsilon\) be the energy that counts as energetic. The energy exceeds \(\varepsilon\) if the last flight began upstream of the point \(x_0\) where

\[
\phi(x)-\phi(x_0)=\varepsilon .
\]

This requires \(\phi(x)>\varepsilon\). The chance that no exchange occurred between \(x_0\) and \(x\) is \(e^{-(x-x_0)/\lambda}\), which also covers charges still on their first flight. Write \(y=x/s\) and \(f=\varepsilon/V\). Then \(x_0/s=(y^{5/3}-f)^{3/5}\), and summing over birthplaces gives

\[
N(>\varepsilon)=N\int_{f^{3/5}}^{1}
\exp\!\left\{-N\left[y-\left(y^{5/3}-f\right)^{3/5}\right]\right\}dy .
\]

For \(\varepsilon\to0\) this returns \(N\). For the argon sheath it gives 7.9 neutrals above 1 eV, 5.5 above 10 eV, 2.9 above 30 eV and 0.38 above 100 eV. The followed charges gave 7.9, 5.4, 2.9 and 0.39. The answer to "how many energetic neutrals" thus depends on the threshold of the surface process in question.

A uniform field of the same voltage and width shows what the field profile does. There \(x-x_0=fs\), and the integral is elementary:

\[
N_{\rm uni}(>\varepsilon)=N(1-f)\,e^{-Nf}.
\]

At 10 eV this is \(8.52\times0.967\times e^{-0.284}=6.2\), more than in the real profile; at 100 eV it is \(8.52\times0.667\times e^{-2.84}=0.33\), less. The space-charge field is weak near the edge, where it makes slow neutrals, and strong near the wall. The wall field times one free path is \(5V/(3N)=59\) eV, against \(V/N=35\) eV in the uniform field.

## Where the energy goes

The field does work \(V\) on each charge that crosses. Since the gas is cold, all of it ends in the fast neutrals or in the ion that finally strikes the wall. That ion has gained energy at a distance \(l\) from the wall only if its last flight began farther out, which has probability \(e^{-l/\lambda}\). Its mean energy is therefore

\[
W=\int_0^s E(s-l)\,e^{-l/\lambda}\,dl,
\qquad E(s-l)=\frac{5V}{3s}\left(1-\frac ls\right)^{2/3}.
\]

For \(N\gg1\) only \(l\ll s\) matters. Expanding the bracket as \(1-2l/(3s)\) and extending the integral to infinity gives

\[
W\approx\frac{5V}{3s}\left(\lambda-\frac{2\lambda^2}{3s}\right)
=\frac{5V}{3N}\left(1-\frac{2}{3N}\right).
\]

For the example this is \(58.7\times0.922=54.1\) eV; the full integral gives 53.9 eV. The neutrals receive \(300-53.9=246\) eV per charge, or 82% of the energy. Their mean energy at birth is \(246/8.52=28.9\) eV. At fixed voltage, a more collisional sheath makes more neutrals with less energy each.

## How good the width law is

The local drift speed fails within the first free path or so. There the drift law makes the ion speed grow as \(E^{1/2}\propto x^{1/3}\). An ion falling freely from rest has a speed proportional to \(\phi^{1/2}\propto x^{2/3}\), by the thin-limit solution. It is slower close to the edge, so the true space charge is denser there, the field rises sooner and the sheath is thinner.

The correction can be computed by summing the density over all places \(x'\) where ions start:

\[
n(x)=J\left[\int_0^x\frac{dx'}{\lambda}\,\frac{e^{-(x-x')/\lambda}}{v(x,x')}
+\frac{e^{-x/\lambda}}{v(x,0)}\right],\qquad
v(x,x')=\sqrt{\frac{2[\phi(x)-\phi(x')]}{M}} ,
\]

and solving \(\phi''=4\pi n\) together with it. At the same \(J\) and \(V\) this kinetic sheath is 4.91 mm wide, with \(N=7.9\) instead of 8.5. The width from the drift law is too large by 22%, 7.9% and 2.6%, relative to the kinetic width, when the latter is 2, 8 and 30 free paths.

The pressure scaling shifts too. With \(V\), \(J\) and \(T\) fixed, the drift law gives 4.9, 8.5 and 14.8 neutrals at 50, 100 and 200 mTorr, and the kinetic sheath gives 4.3, 7.9 and 14.1. The kinetic values rise with a mean power of 0.85, between the thick-sheath value 4/5 and the thin-sheath value 1. The energy spectrum above was computed for the drift-law profile and has not been corrected in this way.

## Neutrals made and neutrals delivered

A fast neutral can itself hit gas atoms. If its mean free path is \(\lambda_n\), a neutral born at \(x\) and moving straight to the wall arrives uncollided with probability \(e^{-(s-x)/\lambda_n}\). The number that does so is

\[
N_{\rm free}=\int_0^s\frac{dx}{\lambda}\,e^{-(s-x)/\lambda_n}
=\frac{\lambda_n}{\lambda}\left(1-e^{-s/\lambda_n}\right).
\]

With a rough neutral–neutral cross section of 20 Å², \(\lambda_n/\lambda=50/20=2.5\) and \(s/\lambda_n=8.52/2.5=3.4\). Then \(N_{\rm free}=2.5(1-e^{-3.4})=2.4\). In a thick sheath this number stops growing with pressure and tends to \(\lambda_n/\lambda\), because only neutrals born within about \(\lambda_n\) of the wall arrive untouched. The others share their energy with gas atoms, some of which also reach the wall, so 2.4 is not the total number of moving atoms that arrive.

## Set beside a real argon process

At the same sheath voltage, \(N\) is reduced by a lower pressure at fixed ion current and by a higher ion current at fixed pressure. In a real discharge the two often change together, and both changes must then be put into the formula. Raising \(J\) tenfold at fixed \(V\) and \(\lambda\) would multiply the thick-sheath count by \(10^{-2/5}=0.40\), giving about 3.4, where the drift law is already poor. The neglected effects have these sizes for the example:

- **Cross section.** Electron exchange is effective out to a distance \(b\), with \(\sigma\approx\pi b^2/2\) because the electron ends on either atom with equal chance. The coupling falls as \(e^{-\kappa b}\), with \(\kappa=(2I)^{1/2}\) for ionization energy \(I\) (roughly 15.8 eV). Keeping coupling over speed fixed, and neglecting factors that vary more slowly with distance than the exponential, a tenfold energy reduces \(b\) by \(\ln10/(2\kappa)\) and \(\sigma\) by a factor 0.81. Using that smaller \(\sigma\) throughout lowers \(N\) to 7.2.
- **Scattering by polarization.** For a polarizability \(\alpha\) of roughly 11 atomic units, the attraction \(-\alpha/(2r^4)\) captures ions within a cross section \(\pi(2\alpha/E_r)^{1/2}\), where \(E_r\) is half the ion energy. This is 5.6 Å² at 30 eV but 30 Å² at 1 eV. Neglecting this capture therefore matters most for the slowest neutrals.
- **Gas heating.** At 400 K and the same pressure, \(N\) falls to 6.8.
- **Ionization in the sheath.** With rough values of 0.1 secondary electron per ion and an ionization cross section of 2.5 Å², each secondary electron directly makes about 0.4 ion on its way across, or 0.04 per arriving ion; ionization by the newly freed electrons adds somewhat to this. Even if each of these directly made ions crossed the whole sheath, at unchanged width, the number of neutrals would rise by only about 4%.
- **Sheath edge.** For an electron temperature of roughly 3 eV, an entry energy of 1.5 eV is 0.5% of the sheath energy. Its effect on the width is a larger fraction than this, because ions that enter with some speed make a thinner space charge near the edge. Electrons blur the edge over the region where \(\phi\lesssim3\) V, about \((3/300)^{3/5}=6\%\) of the width. This makes the total uncertain by about half a neutral, of energy below 3 eV.

Of the effects sized here, collisions of the fast neutrals change the picture at the wall most: 8.5 are made and 2.4 arrive untouched. If the wall is driven at radio frequency, the sheath edge moves, and the width law and spectrum derived here do not apply; that change has not been estimated. The values behind these figures are listed in the numerical output.

## Table of computed values

```
Pressure: 100 mTorr; gas: 300 K
Sheath voltage: 300 V
Ion current density: 0.10 mA/cm2
Ion mass: 39.95 u
Charge-exchange cross section: 50 A^2
Gas density: 3.219e+15 cm^-3
Mean free path: 0.621 mm = 6.213e+06 A
Sheath width, local drift: 5.29 mm = 5.295e+07 A
Fast neutrals per charge N: 8.52
Poisson standard deviation of N: 2.92
Fraction crossing without collision: 1.99e-04
Monte Carlo mean count: 8.44
Monte Carlo variance of count: 8.38
Neutrals above 1 eV: 7.946 (Monte Carlo 7.876)
Neutrals above 10 eV: 5.497 (Monte Carlo 5.449)
Neutrals above 30 eV: 2.879 (Monte Carlo 2.881)
Neutrals above 100 eV: 0.384 (Monte Carlo 0.388)
Mean ion energy at wall: 53.9 eV
Same, two-term series: 54.1 eV
Same, Monte Carlo: 54.5 eV
Energy given to neutrals per charge: 246.1 eV
Share of energy given to neutrals: 82.0 %
Mean energy per neutral at birth: 28.9 eV
Neutral production rate: 5.32e+15 cm^-2 s^-1
Test case N=2.5: uncollided fraction 0.0821 (Monte Carlo 0.0819)
N at half pressure: 4.89 (kinetic 4.34)
N at double pressure: 14.84 (kinetic 14.14)
Kinetic power of pressure: 0.851
Kinetic N: 7.89; kinetic width: 4.91 mm
Local-law width error at 2, 8, 30 paths: 22.1, 7.9, 2.6 %
Collisionless width: 6.70 mm; N from it: 10.79
Ionization energy used (rough): 15.8 eV
Cross-section factor per tenfold energy: 0.810
N with cross section reduced by it: 7.20
Polarizability used (rough): 11 a.u.
Capture cross section at 1 eV: 30.4 A^2
Capture cross section at 30 eV: 5.6 A^2
Neutral-neutral cross section (rough): 20 A^2
Neutrals reaching wall uncollided: 2.42 (Monte Carlo 2.39)
Ionization cross section (rough): 2.5 A^2
Secondary electrons per ion (rough): 0.1
Extra ions made in sheath per ion: 0.043
N with gas at 400 K: 6.77
Gas thermal energy kT: 0.0259 eV
Electron temperature (rough): 3.0 eV
Entry energy, half of it: 1.5 eV = 0.50 % of sheath energy
```
